# Why a Falling E/P Plot Signals a First-Order Ferroelectric Transition: verification in Python

```python
# Result under test: for F = a P^2/2 + b P^4/4 + c P^6/6 with c > 0, the initial
# slope of E/P against P^2 is b, and b < 0 makes the zero-field transition
# first-order, while b >= 0 makes it continuous.
# P: polarization (uC/cm2); E = dF/dP: field (MV/cm); a = a0 (T - T0).
# In these units F comes out in J/cm3, since 1 MV/cm * 1 uC/cm2 = 1 J/cm3.
import numpy as np
from scipy.constants import epsilon_0, k as k_boltzmann
from scipy.integrate import quad
from scipy.optimize import brentq, minimize_scalar

a0, T0, b, c = 8.0e-4, 120.0, -3.2e-3, 1.0e-5
eps0 = epsilon_0 * 1e10          # uC/cm2 per MV/cm
grid = np.linspace(0.0, 25.0, 20001)


def energy(P, a, higher):
    """Free energy; higher holds the coefficients of P^4/4, P^6/6, ..."""
    total = a * P**2 / 2
    for n, coefficient in enumerate(higher):
        power = 4 + 2 * n
        total = total + coefficient * P**power / power
    return total


def threshold(condition, low, high):
    """Largest a for which the condition holds (true at low, false at high)."""
    assert condition(low) and not condition(high)
    for _ in range(50):
        middle = (low + high) / 2
        if condition(middle):
            low = middle
        else:
            high = middle
    return low


def transition(higher):
    """Cool until a polar state has the lowest energy; return a and P there."""
    a_on = threshold(lambda a: energy(grid, a, higher).min() < 0, -0.05, 1.0)
    return a_on, grid[np.argmin(energy(grid, a_on, higher))]


def stationary(a, b_, c_, E):
    """Positive polarizations at which dF/dP equals E, in rising order."""
    r = np.roots([c_, 0, b_, 0, a, -E])
    return np.sort(r.real[(abs(r.imag) < 1e-9) & (r.real > 1e-6)])


def initial_slope(field, charge):
    """Slope at zero charge of field/charge against charge squared."""
    return np.polyfit(charge**2, field / charge, 2)[1]


# Transition found from global energy minima, compared with the closed forms
a_c, P_c = transition((b, c))
assert abs(a_c - 3 * b**2 / (16 * c)) < 1e-6
assert abs(P_c - np.sqrt(-3 * b / (4 * c))) < 3e-3   # grid spacing
for b_test in (0.0, 1e-3, -b):
    a_on, P_on = transition((b_test, c))
    assert abs(a_on) < 1e-6 and P_on < 0.01
a_plus, P_plus = transition((-b, c))
for b_test, c_test in ((-1e-3, 1e-5), (-2e-3, 2e-5), (-4e-3, 2e-5)):
    a_on, P_on = transition((b_test, c_test))
    assert abs(a_on / (3 * b_test**2 / (16 * c_test)) - 1) < 1e-4
    assert abs(P_on**2 / (-3 * b_test / (4 * c_test)) - 1) < 1e-3
# Higher powers: b < 0 still gives a jump, but b > 0 no longer excludes one
a_eight_neg, P_eight_neg = transition((-1e-3, 1e-5, 1e-8))
a_eight, P_eight = transition((1e-3, -2e-5, 4e-8))
assert a_eight_neg > 1e-3 and P_eight_neg > 1
assert a_eight > 0.01 and P_eight > 1

T_c = T0 + a_c / a0
T = round(T_c) + 10.0
a = a0 * (T - T0)

# Simulated measurement: minimize F - E P on the initial branch
fields = np.array([0.2, 0.4, 0.6])


def measured(b_):
    bends = np.roots([5 * c, 3 * b_, a])
    bends = bends.real[(abs(bends.imag) < 1e-12) & (bends.real > 0)]
    top = np.sqrt(bends.min()) if len(bends) else 25.0
    return np.array([minimize_scalar(
        lambda P: energy(P, a, (b_, c)) - E * P, bounds=(0, top),
        method="bounded", options={"xatol": 1e-10}).x for E in fields])


P_meas, P_contrast = measured(b), measured(-b)
slope, slope_contrast = (initial_slope(fields, p) for p in (P_meas, P_contrast))
assert abs(slope / b - 1) < 1e-3 and abs(slope_contrast / -b - 1) < 1e-3


# Half the area under E/P against P^2 is the energy (E by finite difference)
def ratio(x, a_):
    P, h = np.sqrt(x), 1e-3
    return (energy(P + h, a_, (b, c)) - energy(P - h, a_, (b, c))) / (2 * h * P)


for P_end in (3.0, 9.0, 16.0):
    half_area = quad(ratio, 0, P_end**2, args=(a,))[0] / 2
    assert abs(half_area - energy(P_end, a, (b, c))) < 1e-4
x_zero = brentq(ratio, 1.0, 150.0, args=(a_c,))
lobe_up = quad(ratio, 0, x_zero, args=(a_c,))[0] / 2
lobe_down = quad(ratio, x_zero, P_c**2, args=(a_c,))[0] / 2
assert abs(lobe_up + lobe_down) < 1e-3 * lobe_up
F_at_T0 = energy(grid, 0.0, (b, c))
assert F_at_T0.min() < 0 and energy(grid, 0.0, (-b, c)).min() == 0

# Limits of the polar state and of field-induced jumps, from the energy itself
a_polar = threshold(lambda s: np.diff(energy(grid, s, (b, c))).min() < 0, 0.01, 1)
a_end = threshold(lambda s: np.diff(energy(grid, s, (b, c)), 2).min() < 0, 0.01, 1)
assert abs(a_polar / (b**2 / (4 * c)) - 1) < 1e-4
assert abs(a_end / (9 * b**2 / (20 * c)) - 1) < 1e-4
E_grid = np.gradient(energy(grid, a, (b, c)), grid)
i_top = 1 + np.argmax(np.diff(E_grid[1:]) < 0)
P_top, E_top = grid[i_top], E_grid[i_top]
x_top = (-3 * b - np.sqrt(9 * b**2 - 20 * a * c)) / (10 * c)
assert abs(P_top - np.sqrt(x_top)) < 5e-3


def tilted(P, E):
    return energy(P, a, (b, c)) - E * P


def imbalance(E):
    s = stationary(a, b, c, E)
    return tilted(s[0], E) - tilted(s[2], E)


E_equal = brentq(imbalance, 1e-3, 0.5)
E_equal_estimate = (a - a_c) * P_c / 2
assert abs(E_equal / E_equal_estimate - 1) < 0.1     # estimate is first order

# Effects outside the model or the ideal measurement
weak = np.array([0.05, 0.10, 0.15])
P_weak = np.array([stationary(a, b, c, E)[0] for E in weak])
slope_D = initial_slope(weak, P_weak + eps0 * weak)
assert abs(slope_D / (b / (1 + eps0 * a)**4) - 1) < 2e-3

heat_capacity = 2.7              # J/(cm3 K), rough
P_small = 1.0
T_hot = brentq(lambda t: heat_capacity * np.log(t / T) - a0 * P_small**2 / 2,
               T, T + 5)         # constant entropy
shift_heat = a0 * (T_hot - T) / P_small**2
assert abs(shift_heat / (a0**2 * T / (2 * heat_capacity)) - 1) < 1e-3

young, poisson, strain = 200.0, 0.3, 0.005           # GPa, -, -, all rough
lame = young * poisson / ((1 + poisson) * (1 - 2 * poisson))
shear = young / (2 * (1 + poisson))
clamp_energy = 1e3 * minimize_scalar(                # GPa to J/cm3
    lambda z: lame / 2 * (2 * strain + z)**2
    + shear * (2 * strain**2 + z**2)).fun
shift_clamp = 4 * clamp_energy / P_c**4
modulus, Q = 1e3 * young / (1 - poisson), strain / P_c**2
assert abs(shift_clamp / (4 * modulus * Q**2) - 1) < 1e-5

a_grains = a + a0 * np.array([-8.0, 8.0])            # T0 spread of +-8 K
grain_slopes = []
for b_test in (b, -b):
    P_mean = np.array([np.mean([stationary(s, b_test, c, E)[0]
                                for s in a_grains]) for E in weak])
    grain_slopes.append(initial_slope(weak, P_mean))
    rule = np.mean(b_test / a_grains**4) / np.mean(1 / a_grains)**4
    assert abs(grain_slopes[-1] / rule - 1) < 3e-3

film_nm, layer_nm, eps_layer = 10.0, 0.5, 25.0
layer_shift = layer_nm / (film_nm * eps_layer * eps0)
T_c_drop = layer_shift / (1 + eps0 * layer_shift) / a0

volume = (film_nm * 1e-7)**3     # cm3, a cubic grain
kT = k_boltzmann * T             # J
hump = stationary(a, b, c, 0.0)[0]
P_well = np.linspace(-hump, hump, 20001)
weight = np.exp(-energy(P_well, a, (b, c)) * volume / kT)
P_rms = np.sqrt(np.sum(weight * P_well**2) / np.sum(weight))
assert abs(P_rms / np.sqrt(kT / (a * volume)) - 1) < 0.02  # anharmonic part
s = stationary(a, b, c, 0.4)
barrier = tilted(s[1], 0.4) - tilted(s[0], 0.4)
leak_A, leak_s, breakdown = 1e-6, 1e-3, 4.0          # A/cm2, s, MV/cm, rough
leak_charge = leak_A * leak_s * 1e6                  # uC/cm2
excess = P_meas[2] - fields[2] / a

print(f"a0 = {a0:.1e} MV cm/(uC K), T0 = {T0:.0f} K")
print(f"b = {b:.1e} MV/cm/(uC/cm2)^3, c = {c:.1e} MV/cm/(uC/cm2)^5")
print(f"transition: a_c = {a_c:.4f} MV cm/uC, T_c = {T_c:.1f} K")
print(f"jump at T_c: P_c = {P_c:.2f} uC/cm2, P_c^2 = {P_c**2:.1f} (uC/cm2)^2")
print(f"measurement: T = {T:.0f} K, a = {a:.4f} MV cm/uC")
print(f"relative permittivity at T, zero field = {1 + 1 / (a * eps0):.1f}")
for E, p, q in zip(fields, P_meas, P_contrast):
    print(f"E = {E:.1f} MV/cm: P = {p:.3f} uC/cm2, P^2 = {p*p:.2f}, "
          f"E/P = {E/p:.4f} MV cm/uC")
    print(f"  contrast b > 0: P = {q:.3f} uC/cm2, P^2 = {q*q:.2f}, "
          f"E/P = {E/q:.4f} MV cm/uC")
print(f"recovered initial slope = {slope:.3e} MV/cm/(uC/cm2)^3")
print(f"contrast initial slope = {slope_contrast:.3e} MV/cm/(uC/cm2)^3")
print(f"contrast transition: |a| < 1e-6: {abs(a_plus) < 1e-6}, "
      f"P at onset = {P_plus:.4f} uC/cm2 (one grid step)")
print(f"at T_c E/P crosses zero at P^2 = {x_zero:.1f} (uC/cm2)^2")
print(f"half-areas at T_c: {lobe_up:.3f} and {lobe_down:.3f} J/cm3")
print(f"at T0: lowest F = {F_at_T0.min():.2f} J/cm3 "
      f"at P = {grid[np.argmin(F_at_T0)]:.2f} uC/cm2")
print(f"polar state survives to a = {a_polar:.4f} MV cm/uC, "
      f"T = {T0 + a_polar / a0:.0f} K")
print(f"field-induced jumps end at a = {a_end:.4f} MV cm/uC, "
      f"T = {T0 + a_end / a0:.0f} K")
print(f"initial branch ends at P = {P_top:.2f} uC/cm2, E = {E_top:.3f} MV/cm")
print(f"equal-energy field at T = {E_equal:.4f} MV/cm "
      f"(estimate {E_equal_estimate:.4f})")
print(f"eighth-order, b = +1e-3, c = -2e-5, d = 4e-8: a_c = {a_eight:.4f} "
      f"MV cm/uC, jump = {P_eight:.2f} uC/cm2")
print(f"eighth-order, b = -1e-3, c = 1e-5, d = 1e-8: a_c = {a_eight_neg:.4f} "
      f"MV cm/uC, jump = {P_eight_neg:.2f} uC/cm2")
print(f"slope using D = {slope_D:.3e} MV/cm/(uC/cm2)^3, "
      f"ratio to b = {slope_D / b:.3f}")
print(f"heat capacity (rough) = {heat_capacity} J/(cm3 K)")
print(f"adiabatic slope shift = +{shift_heat:.2e} MV/cm/(uC/cm2)^3, "
      f"{100 * shift_heat / abs(b):.1f} % of |b|")
print(f"elastic inputs (rough): Y = {young:.0f} GPa, Poisson = {poisson}, "
      f"in-plane strain at P_c = {100 * strain:.1f} %")
print(f"clamping slope shift = +{shift_clamp:.2e} MV/cm/(uC/cm2)^3, "
      f"{100 * shift_clamp / abs(b):.0f} % of |b|")
print(f"grains with T0 +-8 K: slope = {grain_slopes[0]:.3e}, "
      f"contrast {grain_slopes[1]:.3e} MV/cm/(uC/cm2)^3")
print(f"series layer {layer_nm} nm, permittivity {eps_layer:.0f}, film "
      f"{film_nm:.0f} nm: E/D shift = {layer_shift:.4f} MV cm/uC")
print(f"series layer lowers T_c by {T_c_drop:.1f} K")
print(f"10 nm cube: thermal rms P = {P_rms:.3f} uC/cm2")
print(f"barrier at 0.4 MV/cm = {barrier:.3f} J/cm3 = "
      f"{barrier * volume / kT:.0f} kT for a 10 nm cube")
print(f"same barrier for a 2 nm cube, no wall energy = "
      f"{barrier * (2e-7)**3 / kT:.2f} kT")
print(f"leakage (rough) {leak_A:.0e} A/cm2 for {1e3 * leak_s:.0f} ms = "
      f"{leak_charge:.1e} uC/cm2")
print(f"P above linear response at 0.6 MV/cm = {excess:.3f} uC/cm2")
print(f"breakdown (rough) {breakdown:.0f} MV/cm; branch-end field is "
      f"{100 * E_top / breakdown:.0f} % of it")
print("verified")
```

It prints:

```
a0 = 8.0e-04 MV cm/(uC K), T0 = 120 K
b = -3.2e-03 MV/cm/(uC/cm2)^3, c = 1.0e-05 MV/cm/(uC/cm2)^5
transition: a_c = 0.1920 MV cm/uC, T_c = 360.0 K
jump at T_c: P_c = 15.49 uC/cm2, P_c^2 = 240.0 (uC/cm2)^2
measurement: T = 370 K, a = 0.2000 MV cm/uC
relative permittivity at T, zero field = 57.5
E = 0.2 MV/cm: P = 1.017 uC/cm2, P^2 = 1.03, E/P = 0.1967 MV cm/uC
  contrast b > 0: P = 0.985 uC/cm2, P^2 = 0.97, E/P = 0.2031 MV cm/uC
E = 0.4 MV/cm: P = 2.159 uC/cm2, P^2 = 4.66, E/P = 0.1853 MV cm/uC
  contrast b > 0: P = 1.891 uC/cm2, P^2 = 3.57, E/P = 0.2116 MV cm/uC
E = 0.6 MV/cm: P = 3.912 uC/cm2, P^2 = 15.31, E/P = 0.1534 MV cm/uC
  contrast b > 0: P = 2.684 uC/cm2, P^2 = 7.20, E/P = 0.2236 MV cm/uC
recovered initial slope = -3.200e-03 MV/cm/(uC/cm2)^3
contrast initial slope = 3.200e-03 MV/cm/(uC/cm2)^3
contrast transition: |a| < 1e-6: True, P at onset = 0.0013 uC/cm2 (one grid step)
at T_c E/P crosses zero at P^2 = 80.0 (uC/cm2)^2
half-areas at T_c: 3.413 and -3.413 J/cm3
at T0: lowest F = -27.31 J/cm3 at P = 17.89 uC/cm2
polar state survives to a = 0.2560 MV cm/uC, T = 440 K
field-induced jumps end at a = 0.4608 MV cm/uC, T = 696 K
initial branch ends at P = 4.88 uC/cm2, E = 0.632 MV/cm
equal-energy field at T = 0.0624 MV/cm (estimate 0.0620)
eighth-order, b = +1e-3, c = -2e-5, d = 4e-8: a_c = 0.2267 MV cm/uC, jump = 20.08 uC/cm2
eighth-order, b = -1e-3, c = 1e-5, d = 1e-8: a_c = 0.0178 MV cm/uC, jump = 8.34 uC/cm2
slope using D = -2.983e-03 MV/cm/(uC/cm2)^3, ratio to b = 0.932
heat capacity (rough) = 2.7 J/(cm3 K)
adiabatic slope shift = +4.39e-05 MV/cm/(uC/cm2)^3, 1.4 % of |b|
elastic inputs (rough): Y = 200 GPa, Poisson = 0.3, in-plane strain at P_c = 0.5 %
clamping slope shift = +4.96e-04 MV/cm/(uC/cm2)^3, 15 % of |b|
grains with T0 +-8 K: slope = -3.220e-03, contrast 3.220e-03 MV/cm/(uC/cm2)^3
series layer 0.5 nm, permittivity 25, film 10 nm: E/D shift = 0.0226 MV cm/uC
series layer lowers T_c by 28.2 K
10 nm cube: thermal rms P = 0.160 uC/cm2
barrier at 0.4 MV/cm = 0.806 J/cm3 = 158 kT for a 10 nm cube
same barrier for a 2 nm cube, no wall energy = 1.26 kT
leakage (rough) 1e-06 A/cm2 for 1 ms = 1.0e-03 uC/cm2
P above linear response at 0.6 MV/cm = 0.912 uC/cm2
breakdown (rough) 4 MV/cm; branch-end field is 16 % of it
verified
```
